**Spin decay beneath a perfect spin sink: resistor-network test**

The program tests $1/\lambda_c^2=1/\lambda_s^2+1/L_T^2$, where $\lambda_c$ is the spin decay length under the contact, $\lambda_s=\sqrt{D\tau_s}$ the spin-diffusion length and $L_T=\sqrt{\rho_c/R_s}$ the charge transfer length. Here $D$ is the diffusion constant, $\tau_s$ the spin lifetime, $\rho_c$ the specific contact resistance and $R_s$ the film's sheet resistance. A network resolved in length, depth and spin supplies the charge and spin decay lengths, and the program asserts that they obey the sum law within 0.1% at three contact resistances. Further assertions cover the compressibility, flip current, escape rates, absorbed fraction, edge voltage, an imperfect sink, a contact of finite length, decay with drift and the depletion width. The example is a heavily doped n-type silicon film with $\rho_c=10^{-7}$ Ω cm², an illustrative value about ten times lower than expected for this doping and the 0.6 eV barrier used in the depletion estimate. With these inputs the output gives $\lambda_s=596$ nm, $L_T=155$ nm and $\lambda_c=150$ nm. It also shows the spin signal behind a 300 nm contact reduced to about 15% of its value without the contact. At the more realistic $\rho_c=10^{-6}$ Ω cm², $\lambda_c$ is about 379 nm and about 70% of the signal remains. The closing lines recompute $\lambda_c$ for finite thickness, depletion, metal spin resistance and drift, and print scales that bear on some of the remaining approximations. Spin Coulomb drag and exchange are left out throughout.

## Verification by program

```python
"""Spin decay beneath a nonmagnetic metal contact that is a perfect spin sink.

Result under test:  1/lambda_c^2 = 1/lambda_s^2 + 1/L_T^2
  lambda_c : decay length of the spin accumulation V_up - V_down under the contact
  lambda_s : spin-diffusion length of the bare channel, sqrt(D tau_s)
  L_T      : charge transfer length, sqrt(rho_c / R_s)
  rho_c    : specific contact resistance;  R_s : channel sheet resistance
The reference is a resistor network resolved in length, depth and spin.
Internal units are SI. Example film parameters are rough values for n-type silicon. The example rho_c
is illustrative, about ten times too low for this doping and a 0.6 eV barrier.
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import expit

nm, cm = 1e-9, 1e-2
e, hbar, m0 = sc.e, sc.hbar, sc.m_e

# ---------- example inputs ----------
temperature = 300.0
n = 3e19 / cm**3
mobility = 100 * cm**2
t = 50 * nm
tau_s = 1e-9
rho_c = 1e-7 * cm**2
valleys, m_long, m_trans = 6, 0.92 * m0, 0.19 * m0
contact_length = 300 * nm
kT = sc.k * temperature
m_dos = (m_long * m_trans**2) ** (1 / 3)


def agree(value, reference, tolerance):
    """True if the relative difference is below the tolerance."""
    return abs(value / reference - 1) < tolerance


# ---------- carrier statistics and Einstein relation ----------
prefactor = valleys * 2 / (4 * np.pi**2) * (2 * m_dos * kT / hbar**2) ** 1.5


def density(eta):
    """Electron density of both spins; eta = Fermi energy above band edge / kT."""
    return prefactor * quad(lambda u: 2 * u**2 * expit(eta - u**2), 0, 12)[0]


eta = brentq(lambda h: density(h) / n - 1, -5, 10)
dn_dE = prefactor / kT * quad(
    lambda u: 2 * u**2 * expit(eta - u**2) * expit(u**2 - eta), 0, 12)[0]
slope = (density(eta + 1e-3) - density(eta - 1e-3)) / (2e-3 * kT)
assert agree(slope, dn_dE, 1e-5), "compressibility"
cap = e**2 * dn_dE                       # compressibility per volume
sigma = n * e * mobility
R_s = 1 / (sigma * t)
D = sigma / cap
lambda_s = np.sqrt(D * tau_s)
L_T = np.sqrt(rho_c / R_s)
lambda_c = (lambda_s**-2 + L_T**-2) ** -0.5

# net flip current from counted populations against its linear conductance
v_test = 1e-3
shift = e * v_test / (2 * kT)
n_difference = (density(eta + shift) - density(eta - shift)) / 2
flip_current = e * n_difference / (2 * tau_s)
assert agree(flip_current, cap * v_test / (4 * tau_s), 1e-3), "flip current"


# ---------- spin-resolved resistor network ----------
def vertical_laplacian(dz, cond, interface):
    """Conductance matrix per area through stacked layers, both spins together."""
    size = len(dz)
    matrix = np.zeros((size, size))
    for j in range(size - 1):
        g = 1 / (dz[j] / (2 * cond[j]) + dz[j + 1] / (2 * cond[j + 1]) + interface[j])
        matrix[j, j] += g
        matrix[j + 1, j + 1] += g
        matrix[j, j + 1] -= g
        matrix[j + 1, j] -= g
    return matrix


def solve_network(dz, cond, flip, interface, contact, g_top, n_x, dx, source, n_semi):
    """Inject 1 A/m of spin-up current in one column; return V_up and V_down."""
    size = len(dz)
    diagonal = np.full(n_x, 2.0)
    diagonal[0], diagonal[-1] = 1.0, 3.0     # left end closed, right end grounded
    chain = sp.diags([-np.ones(n_x - 1), diagonal, -np.ones(n_x - 1)], [-1, 0, 1])
    top = np.zeros(size)
    top[-1] = g_top
    width = sp.identity(n_x) * dx
    one_spin = 0.5 * (sp.kron(chain, sp.diags(cond * dz / dx))
                      + sp.kron(width, sp.csr_matrix(vertical_laplacian(dz, cond, interface)))
                      + sp.kron(sp.diags(contact * dx), sp.diags(top)))
    flips = sp.kron(width, sp.diags(flip * dz))
    matrix = sp.bmat([[one_spin + flips, -flips], [-flips, one_spin + flips]]).tocsc()
    current = np.zeros((2, n_x, size))
    current[0, source, :n_semi] = dz[:n_semi] / dz[:n_semi].sum()
    answer = spsolve(matrix, current.ravel(), permc_spec="MMD_AT_PLUS_A")
    return answer.reshape(2, n_x, size)


def decay_length(profile, dx, start=200 * nm, stop=600 * nm):
    i = np.arange(int(round(start / dx)), int(round(stop / dx)))
    return -1 / np.polyfit(i * dx, np.log(profile[i]), 1)[0]


n_z = 8
dz = np.full(n_z, t / n_z)
cond = np.full(n_z, sigma)
flip = np.full(n_z, cap / (4 * tau_s))
no_interface = np.zeros(n_z - 1)


def top_conductance(contact_resistance):
    return 1 / (dz[-1] / (2 * sigma) + contact_resistance)


n_x, dx = 1000, 4 * nm
bare = solve_network(dz, cond, flip, no_interface, np.zeros(n_x), 0.0, n_x, dx, 0, n_z)
bare_length = decay_length((bare[0] - bare[1]).mean(axis=1), dx)
assert agree(bare_length, lambda_s, 1e-3), "bare spin-diffusion length"

rows = []
for resistance in (1e-7 * cm**2, 3e-7 * cm**2, 1e-6 * cm**2):
    g_top = top_conductance(resistance)
    up, down = solve_network(dz, cond, flip, no_interface, np.ones(n_x), g_top,
                             n_x, dx, 0, n_z)
    charge_length = decay_length((up + down).mean(axis=1), dx)
    spin_length = decay_length((up - down).mean(axis=1), dx)
    sum_law = (bare_length**-2 + charge_length**-2) ** -0.5
    assert agree(spin_length, sum_law, 1e-3), "sum of inverse squares"
    # leading finite-thickness correction to the transfer length
    transfer_thick = np.sqrt((resistance + R_s * t**2 / 3) / R_s)
    assert agree(charge_length, transfer_thick, 1e-3), "charge transfer length"
    rows.append((resistance, charge_length, spin_length, sum_law))
    if len(rows) == 1:
        absorbed = 0.5 * g_top * dx * (up - down)[:, -1].sum()
        assert agree(absorbed, spin_length**2 / charge_length**2, 5e-3), "absorbed part"
        # first node sits half a cell inside the contact, an offset of dx/(2 L_T)
        edge_potential = (up + down)[0].mean() / 2
        assert agree(edge_potential, R_s * charge_length, 0.02), "edge voltage"

# ---------- escape and relaxation rates of one column ----------
column = vertical_laplacian(dz, cond, no_interface)
column[-1, -1] += top_conductance(rho_c)
F = np.diag(flip * dz)
column_matrix = np.block([[column / 2 + F, -F], [-F, column / 2 + F]])
rates = np.linalg.eigvalsh(column_matrix) / (0.5 * cap * dz[0])
tau_esc = rho_c * cap * t
rate_thick = 1 / (cap * t * (rho_c + R_s * t**2 / 3))
assert agree(rates[0], rate_thick, 2e-3), "escape rate"
assert agree(rates[1], rate_thick + 1 / tau_s, 2e-3), "total spin loss rate"

# ---------- imperfect sink: metal resolved, its spin resistance exaggerated ----------
metal_length = 10 * nm
metal_spin_resistance = 0.3 * rho_c
metal_rho = metal_spin_resistance / metal_length
n_metal = 30
dz_all = np.concatenate([dz, np.full(n_metal, 2 * nm)])
cond_all = np.concatenate([cond, np.full(n_metal, 1 / metal_rho)])
flip_all = np.concatenate([flip, np.full(n_metal, 1 / (4 * metal_rho * metal_length**2))])
interface = np.zeros(len(dz_all) - 1)
interface[n_z - 1] = rho_c
n_x2, dx2 = 400, 5 * nm
up, down = solve_network(dz_all, cond_all, flip_all, interface, np.zeros(n_x2), 0.0,
                         n_x2, dx2, 0, n_z)
imperfect = decay_length((up - down)[:, :n_z].mean(axis=1), dx2)
imperfect_formula = (lambda_s**-2 + R_s / (rho_c + R_s * t**2 / 3
                                          + metal_spin_resistance)) ** -0.5
# the formula leaves out lateral spin flow in the metal
assert agree(imperfect, imperfect_formula, 5e-3), "imperfect sink"


# ---------- contact of finite length between bare channels ----------
def signal_ratio(covered_length):
    k = 1 / covered_length
    mismatch = 0.5 * (k * lambda_s + 1 / (k * lambda_s))
    return np.exp(contact_length / lambda_s) / (
        np.cosh(k * contact_length) + mismatch * np.sinh(k * contact_length))


n_x3, dx3 = 1600, 5 * nm
mask = np.zeros(n_x3)
mask[740:740 + int(round(contact_length / dx3))] = 1
signals = []
for cover in (mask, 0 * mask):
    up, down = solve_network(dz, cond, flip, no_interface, cover,
                             top_conductance(rho_c), n_x3, dx3, 700, n_z)
    signals.append((up - down)[840].mean())
ratio_network = signals[0] / signals[1]
lambda_thick = (lambda_s**-2 + R_s / (rho_c + R_s * t**2 / 3)) ** -0.5
# the formula leaves out current spreading at the contact edges
assert agree(ratio_network, signal_ratio(lambda_thick), 0.01), "finite contact"

# ---------- drift: biased hopping chain against the decay formula ----------
line_current = 100.0                        # A/m, equal to 100 uA/um
field = line_current * R_s                  # field at the contact edge, taken as uniform
drift_lengths = []
for u in (mobility * field, -mobility * field):
    a, sites = 2 * nm, 1000
    right, left = D / a**2 + u / (2 * a), D / a**2 - u / (2 * a)
    loss = right + left + D / lambda_c**2
    hopping = sp.diags([-right * np.ones(sites - 1), loss * np.ones(sites),
                        -left * np.ones(sites - 1)], [-1, 0, 1]).tocsc()
    start = np.zeros(sites)
    start[0] = loss
    measured = decay_length(spsolve(hopping, start), a)
    h = u / (2 * D)
    formula = 1 / (-h + np.sqrt(h**2 + lambda_c**-2))
    assert agree(measured, formula, 1e-3), "decay with drift"
    drift_lengths.append(formula)

# ---------- other neglected effects ----------
barrier = 0.6
permittivity = 11.7 * sc.epsilon_0
depletion = np.sqrt(2 * permittivity * barrier / (e * n))
potential_drop = quad(lambda z: e * n * z / permittivity, 0, depletion)[0]
assert agree(potential_drop, barrier, 1e-6), "depletion width"
R_depleted = 1 / (sigma * (t - depletion))
lambda_depleted = (lambda_s**-2 + R_depleted / rho_c) ** -0.5
real_metal = 20e-8 * 10 * nm                # 20 uOhm cm times 10 nm
lambda_metal = (lambda_s**-2 + R_s / (rho_c + real_metal)) ** -0.5
D_classical = kT * mobility / e
m_cond = 3 / (1 / m_long + 2 / m_trans)
free_path = 3 * D / np.sqrt(3 * kT / m_cond)
confinement = (np.pi * hbar / t) ** 2 / (2 * m_trans)
edge_voltage = line_current * np.sqrt(R_s * rho_c)

print(f"Temperature: {temperature:.0f} K; kT = {kT/e*1e3:.2f} meV")
print(f"Electron density: {n*cm**3:.1e} cm^-3; mobility: {mobility/cm**2:.0f} cm2/Vs")
print(f"Masses (m0): long {m_long/m0:.2f}, trans {m_trans/m0:.2f}, DOS {m_dos/m0:.3f}")
print(f"Number of valleys: {valleys}")
print(f"Channel thickness t: {t/nm:.0f} nm; spin lifetime: {tau_s*1e9:.1f} ns")
print(f"Contact resistance rho_c: {rho_c/cm**2:.1e} ohm cm2")
print(f"Fermi energy above band edge: {eta*kT/e*1e3:.1f} meV")
print(f"Sheet resistance R_s: {R_s:.1f} ohm per square")
print(f"Sheet compressibility C: {cap*t*1e6*cm**2:.2f} uF/cm2")
print(f"Diffusion constant D: {D/cm**2:.3f} cm2/s")
print(f"Spin-diffusion length lambda_s: {lambda_s/nm:.1f} nm")
print(f"Transfer length L_T: {L_T/nm:.1f} nm")
print(f"1/lambda_s^2: {(nm/lambda_s)**2*1e6:.3f} um^-2")
print(f"1/L_T^2: {(nm/L_T)**2*1e6:.3f} um^-2")
print(f"1/lambda_c^2: {(nm/lambda_c)**2*1e6:.3f} um^-2")
print(f"Covered spin length lambda_c: {lambda_c/nm:.1f} nm")
print(f"Escape time tau_esc: {tau_esc*1e12:.1f} ps")
print(f"Total spin lifetime under contact: {1e12/(1/tau_s+1/tau_esc):.1f} ps")
print(f"Fraction absorbed by metal, formula: {lambda_c**2/L_T**2:.4f}")
print(f"Fraction absorbed by metal, network: {absorbed:.4f}")
print(f"Network bare spin length: {bare_length/nm:.1f} nm")
print("Network: rho_c (ohm cm2), charge, spin, sum-law lengths (nm)")
for resistance, charge_length, spin_length, sum_law in rows:
    print(f"  {resistance/cm**2:.0e}  {charge_length/nm:.2f}  "
          f"{spin_length/nm:.2f}  {sum_law/nm:.2f}")
print(f"Column rates, network: {rates[0]*1e-9:.3f}, {rates[1]*1e-9:.3f} ns^-1")
print(f"Column rates, formula: {rate_thick*1e-9:.3f}, {(rate_thick+1/tau_s)*1e-9:.3f} ns^-1")
print(f"Imperfect-sink test, metal spin resistance / rho_c: {metal_spin_resistance/rho_c:.2f}")
print(f"  spin length, network: {imperfect/nm:.2f} nm; formula: {imperfect_formula/nm:.2f} nm")
print(f"Finite contact length: {contact_length/nm:.0f} nm")
print(f"  signal ratio, thin-channel formula: {signal_ratio(lambda_c):.4f}")
print(f"  signal ratio, thickness-corrected: {signal_ratio(lambda_thick):.4f}")
print(f"  signal ratio, network: {ratio_network:.4f}")
print("Neglected effects, lambda_c recomputed:")
print(f"  finite thickness: {lambda_thick/nm:.1f} nm")
print(f"  depletion {depletion/nm:.1f} nm (barrier {barrier:.1f} eV): {lambda_depleted/nm:.1f} nm")
print(f"  metal spin resistance {real_metal/cm**2:.1e} ohm cm2: {lambda_metal/nm:.2f} nm")
print(f"  drift at {line_current:.0f} uA/um, field {field*cm:.0f} V/cm:")
print(f"    downstream {drift_lengths[0]/nm:.1f} nm, upstream {drift_lengths[1]/nm:.1f} nm")
print(f"  contact edge voltage at that current: {edge_voltage*1e3:.2f} mV")
print(f"  D without degeneracy: {D_classical/cm**2:.3f} cm2/s")
print(f"  lambda_s without degeneracy: {np.sqrt(D_classical*tau_s)/nm:.1f} nm")
print(f"  rough mean free path: {free_path/nm:.1f} nm")
print(f"  confinement energy: {confinement/e*1e3:.2f} meV")
print("PASS")
```

Running it gives:

```
Temperature: 300 K; kT = 25.85 meV
Electron density: 3.0e+19 cm^-3; mobility: 100 cm2/Vs
Masses (m0): long 0.92, trans 0.19, DOS 0.321
Number of valleys: 6
Channel thickness t: 50 nm; spin lifetime: 1.0 ns
Contact resistance rho_c: 1.0e-07 ohm cm2
Fermi energy above band edge: 12.2 meV
Sheet resistance R_s: 416.1 ohm per square
Sheet compressibility C: 675.96 uF/cm2
Diffusion constant D: 3.555 cm2/s
Spin-diffusion length lambda_s: 596.3 nm
Transfer length L_T: 155.0 nm
1/lambda_s^2: 2.813 um^-2
1/L_T^2: 41.610 um^-2
1/lambda_c^2: 44.423 um^-2
Covered spin length lambda_c: 150.0 nm
Escape time tau_esc: 67.6 ps
Total spin lifetime under contact: 63.3 ps
Fraction absorbed by metal, formula: 0.9367
Fraction absorbed by metal, network: 0.9346
Network bare spin length: 596.3 nm
Network: rho_c (ohm cm2), charge, spin, sum-law lengths (nm)
  1e-07  157.73  152.49  152.49
  3e-07  270.08  246.02  246.02
  1e-06  491.09  379.07  379.07
Column rates, network: 14.291, 15.291 ns^-1
Column rates, formula: 14.298, 15.298 ns^-1
Imperfect-sink test, metal spin resistance / rho_c: 0.30
  spin length, network: 171.68 nm; formula: 171.53 nm
Finite contact length: 300 nm
  signal ratio, thin-channel formula: 0.1448
  signal ratio, thickness-corrected: 0.1510
  signal ratio, network: 0.1508
Neglected effects, lambda_c recomputed:
  finite thickness: 152.4 nm
  depletion 5.1 nm (barrier 0.6 eV): 142.7 nm
  metal spin resistance 2.0e-11 ohm cm2: 150.05 nm
  drift at 100 uA/um, field 416 V/cm:
    downstream 163.8 nm, upstream 137.4 nm
  contact edge voltage at that current: 6.45 mV
  D without degeneracy: 2.585 cm2/s
  lambda_s without degeneracy: 508.4 nm
  rough mean free path: 4.6 nm
  confinement energy: 0.79 meV
PASS
```
